**Exchange reduction by ellipsoidal valleys in Si and Ge**

At fixed density, valley number and permittivity, the exchange energy per electron of ellipsoidal valleys is the spherical value times φ = ρ^(1/6) arcsin√(1−ρ)/√(1−ρ), where ρ = m_t/m_l < 1 is the ratio of transverse to longitudinal mass. The program asserts this factor, and its counterpart for an oblate valley, against a ray average over the ellipsoid in the original, unscaled k-space. For three different masses it tests in the same way the general direction average from which the factor follows. It also asserts the weak- and strong-anisotropy limits, the Maxwell limit, and the exchange shifts on the Fermi surface against slice integrals. The spherical prefactor and the RPA correlation routine are compared with libxc. For rough typical masses the output gives φ = 0.949 for silicon and 0.841 for germanium. At 5×10¹⁹ cm⁻³ and zero temperature the exchange energies are −0.0175 eV and −0.0130 eV per electron. For spherical valleys of the same density-of-states mass, the estimated attraction to ionized donors is −0.048 eV and −0.028 eV per donor. This is an energy per donor, not a level shift, so it does not measure the donors' share of the band-gap narrowing.

## Numerical verification

```python
# RESULT UNDER TEST
# Exchange energy per electron of nu equally filled ellipsoidal valleys:
#   e_x = -(3 kF / (4 pi eps)) * phi,   kF = (3 pi^2 n / nu)^(1/3)
#   phi = rho^(1/6) * arcsin(sqrt(1-rho)) / sqrt(1-rho),  rho = mt/ml < 1
# n: electron density, eps: static relative permittivity,
# mt, ml: transverse and longitudinal masses, md = (mt^2 ml)^(1/3).
# Algebra is in atomic units; printed energies are in eV.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import qmc
from pyscf.dft import libxc

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
KB = const.k / const.e                                      # eV/K


def phi_closed(rho):
    if abs(rho - 1) < 1e-12:
        return 1.0
    if rho < 1:
        s = np.sqrt(1 - rho)
        return rho**(1 / 6) * np.arcsin(s) / s
    s = np.sqrt(rho - 1)
    return rho**(1 / 6) * np.arcsinh(s) / s


def relative_masses(masses):
    masses = np.array(masses, float)
    return masses / np.prod(masses)**(1 / 3)


def sphere_average(masses, power):
    """Average of X^power over directions, X = sum (m_i/md) n_i^2."""
    a = relative_masses(masses)
    mu, w = np.polynomial.legendre.leggauss(120)
    az = 2 * pi * (np.arange(160) + 0.5) / 160
    s2 = (1 - mu**2)[:, None]
    X = s2 * (a[0] * np.cos(az)**2 + a[1] * np.sin(az)**2)
    X = X + a[2] * mu[:, None]**2
    return 0.5 * np.sum(w * np.mean(X**power, axis=1))


SOBOL = qmc.Sobol(5, scramble=False).random_base2(18)


def mean_ray(masses):
    """Mean distance from interior points to the surface of the Fermi
    ellipsoid (kF = 1), found in the original, unscaled k-space."""
    axes = np.sqrt(relative_masses(masses))
    k = (2 * SOBOL[:, :3] - 1) * axes
    inside = np.sum((k / axes)**2, axis=1) < 1
    k = k[inside]
    mu = 2 * SOBOL[inside, 3] - 1
    az = 2 * pi * SOBOL[inside, 4]
    s = np.sqrt(1 - mu**2)
    d = np.stack([s * np.cos(az), s * np.sin(az), mu], axis=1)
    a = np.sum((d / axes)**2, axis=1)
    b = np.sum(k * d / axes**2, axis=1)
    c = np.sum((k / axes)**2, axis=1) - 1
    # mean of the two opposite rays along each line
    return np.mean(np.sqrt(b * b - a * c) / a)


def exchange(n, nu, eps, phi):
    return -3 * (3 * pi**2 * n / nu)**(1 / 3) * phi / (4 * pi * eps)


def surface_shift(mt, ml, place):
    """Exchange shift times eps at pole or equator, kF = 1."""
    a, _, b = relative_masses([mt, mt, ml])
    if place == "pole":
        g = quad(lambda m: m / (a + (b - a) * m * m), 0, 1)[0]
    else:
        g = 2 / pi * quad(lambda m: np.sqrt(1 - m * m)
                          / (a + (b - a) * m * m), 0, 1)[0]
    return -2 * g / pi


def surface_shift_slices(mt, ml, mu):
    """Same shift by summing circular slices of the true ellipsoid."""
    a, _, b = relative_masses([mt, mt, ml])
    kt, kl = np.sqrt(a), np.sqrt(b)
    d, z0 = kt * max(np.sqrt(1 - mu * mu), 1e-6), kl * mu

    def slice_value(z):
        h = abs(z - z0)
        r2 = kt**2 * (1 - (z / kl)**2)
        return pi * (np.arcsinh((r2 + h * h - d * d) / (2 * h * d))
                     - np.arcsinh((h * h - d * d) / (2 * h * d)))
    total = quad(slice_value, -kl, z0, limit=200)[0]
    if z0 < kl:
        total += quad(slice_value, z0, kl, limit=200)[0]
    return -total / (2 * pi**2)


def half_line(count):
    s, w = np.polynomial.legendre.leggauss(count)
    s, w = (s + 1) / 2, w / 2
    return s / (1 - s), w / (1 - s)**2


def response(x, u):
    """Lindhard response at imaginary frequency, in units m kF/pi^2;
    x = q/(2 kF), u = m omega/(q kF)."""
    log_term = np.log1p(4 * x / ((1 - x)**2 + u * u))
    return 0.5 * (1 + (1 + u * u - x * x) / (4 * x) * log_term
                  - u * (np.arctan((1 + x) / u) + np.arctan((1 - x) / u)))


def rpa_correlation(kF, m, eps, nu):
    x, wx = half_line(160)
    s, ws = half_line(160)
    x, wx = x[:, None], wx[:, None]
    u = (1 + x) * s
    q = 2 * kF * x
    y = 4 * pi / (eps * q**2) * nu * m * kF / pi**2 * response(x, u)
    weight = 2 * kF * wx * (q * kF / m) * (1 + x) * ws
    energy_density = np.sum(weight * q**2 * (np.log1p(y) - y)) / (4 * pi**3)
    return energy_density / (nu * kF**3 / (3 * pi**2))


def donor_energy(kF, m, eps, nu, flat=False):
    """Linear-response energy per donor; flat = Thomas-Fermi response."""
    x, w = half_line(400)
    shape = 1.0 if flat else response(x, 1e-9)
    y = 4 * pi / (eps * (2 * kF * x)**2) * nu * m * kF / pi**2 * shape
    return -np.sum(2 * kF * w * y / (1 + y)) / (pi * eps)


def warm_gas(t):
    """Isotropic gas at t = kT/EF: grid, step, reduced chemical potential
    and exchange energy relative to its T = 0 value."""
    h = np.sqrt(1 + 40 * t) / 1400
    k = h * np.arange(1, 1401)
    eta = brentq(lambda e: np.sum(k**2 * expit(e - k**2 / t)) * h - 1 / 3,
                 -40, 1.5 / t + 5)
    diff = np.abs(k[:, None] - k[None, :])
    np.fill_diagonal(diff, h / (2 * pi))   # log-singularity correction
    kernel = np.log((k[:, None] + k[None, :]) / diff)
    g = k * expit(eta - k**2 / t)
    return k, h, eta, 2 * h * h * (g @ kernel @ g)


def valley_separations(valleys):
    """Shortest distances from valley 0 to the others, modulo G (2pi/a)."""
    G = [np.array(v) for v in itertools.product(range(-3, 4), repeat=3)
         if len({c % 2 for c in v}) == 1]
    return np.array([min(np.linalg.norm(np.array(v) - valleys[0] + g)
                         for g in G) for v in valleys[1:]])


# Rough typical material values
p = 0.85
si_valleys = np.array([[p, 0, 0], [-p, 0, 0], [0, p, 0],
                       [0, -p, 0], [0, 0, p], [0, 0, -p]])
ge_valleys = 0.5 * np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])
materials = {"Si": (0.19, 0.92, 11.7, 5.43, si_valleys),
             "Ge": (0.082, 1.59, 16.0, 5.66, ge_valleys)}
density_cm3 = 5e19
temperature = 300.0

# ---- tests of the anisotropy factor
for mt, ml in [(0.19, 0.92), (0.082, 1.59), (4.0, 1.0), (1.0, 1.0)]:
    ray = mean_ray([mt, mt, ml])
    assert abs(ray / 0.75 - phi_closed(mt / ml)) < 2e-3
for masses in [(0.2, 0.5, 1.5), (1.0, 2.0, 3.0), (0.3, 1.0, 1.1)]:
    factor = sphere_average(masses, -1.0)
    assert abs(mean_ray(masses) / 0.75 - factor) < 2e-3
    assert abs(sphere_average(masses, -1.5) - 1) < 1e-6
    assert factor < 1
lam = 0.02
small = 1 - sphere_average([1, 1, np.exp(lam)], -1.0)
assert abs(small / (lam**2 / 45) - 1) < 0.01
r = 1e-6
extreme = quad(lambda m: 1 / (r**(1 / 3) * (1 - m * m) + r**(-2 / 3) * m * m),
               0, 1, points=[1e-3, 1e-2, 1e-1], limit=200)[0]
assert abs(extreme / (pi / 2 * r**(1 / 6)) - 1) < 2e-3

# ---- absolute prefactor and RPA code against libxc
for rs in (1.0, 3.0):
    n0 = 3 / (4 * pi * rs**3)
    k0 = (3 * pi**2 * n0)**(1 / 3)
    lda_x = libxc.eval_xc("LDA_X,", np.array([n0, n0]))[0][0]
    assert abs(-mean_ray([1, 1, 1]) * k0 / pi / lda_x - 1) < 2e-3
    assert abs(exchange(n0, 1, 1, 1) / lda_x - 1) < 1e-6
    lda_c = libxc.eval_xc(",LDA_C_VWN_RPA", np.array([n0, n0]))[0][0]
    # the reference is itself a fit to RPA data
    assert abs(rpa_correlation(k0, 1, 1, 1) / lda_c - 1) < 0.02

# ---- Thomas-Fermi limit of the donor energy
kappa = np.sqrt(4 * 6 * 0.3 * 0.04 / (pi * 12))
assert abs(donor_energy(0.04, 0.3, 12, 6, True) / (-kappa / 24) - 1) < 1e-5

# ---- warm gas: cold and Maxwell limits
assert abs(warm_gas(0.03)[3] - 1) < 0.01
assert abs(warm_gas(20.0)[3] / (4 / 9 / 20) - 1) < 0.02

print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"temperature for thermal estimates: {temperature:.0f} K")
n = density_cm3 * 1e-24 * BOHR**3
kT = KB * temperature

for name, (mt, ml, eps, lattice, valleys) in materials.items():
    nu = len(valleys)
    rho = mt / ml
    md = (mt * mt * ml)**(1 / 3)
    phi = phi_closed(rho)
    kF = (3 * pi**2 * n / nu)**(1 / 3)
    EF = kF**2 / (2 * md) * HARTREE
    ex_iso = exchange(n, nu, eps, 1) * HARTREE
    ex = exchange(n, nu, eps, phi) * HARTREE

    # Maxwell gas: mean of 1/|k-k'|^2 relative to the isotropic gas
    var = relative_masses([mt, mt, ml])
    maxwell = quad(lambda s: 1 / np.sqrt(np.prod(1 + 2 * s * var)),
                   0, np.inf, limit=300)[0]
    assert abs(maxwell - phi) < 1e-5

    # Fermi-surface shift: ray formula against slices, and its average
    pole = surface_shift(mt, ml, "pole")
    equator = surface_shift(mt, ml, "equator")
    assert abs(surface_shift_slices(mt, ml, 1.0) / pole - 1) < 1e-3
    assert abs(surface_shift_slices(mt, ml, 0.0) / equator - 1) < 1e-3
    nodes, weights = np.polynomial.legendre.leggauss(16)
    average = sum(w / 2 * surface_shift_slices(mt, ml, (x + 1) / 2)
                  for x, w in zip(nodes, weights))
    step = 1e-3 * n
    slope = ((n + step) * exchange(n + step, nu, eps, phi)
             - (n - step) * exchange(n - step, nu, eps, phi)) / (2 * step)
    assert abs(average * kF / eps / slope - 1) < 2e-3

    corr = rpa_correlation(kF, md, eps, nu) * HARTREE
    donor = donor_energy(kF, md, eps, nu) * HARTREE
    k, h, eta, warm = warm_gas(kT / EF)
    K = valley_separations(valleys) * 2 * pi / lattice * BOHR
    inter_bare = -0.5 * n / (2 * nu) * np.sum(4 * pi / K**2) * HARTREE

    print(f"{name} mt, ml, md: {mt:.3f}, {ml:.3f}, {md:.4f} electron masses")
    print(f"{name} valleys: {nu}; permittivity: {eps:.1f} (no unit)")
    print(f"{name} lattice constant: {lattice:.2f} angstrom")
    print(f"{name} mass ratio mt/ml: {rho:.4f} (no unit)")
    print(f"{name} anisotropy factor phi: {phi:.4f} (no unit)")
    print(f"{name} phi from k-space rays: "
          f"{mean_ray([mt, mt, ml]) / 0.75:.4f} (no unit)")
    print(f"{name} small-anisotropy estimate of phi: "
          f"{1 - np.log(1 / rho)**2 / 45:.4f} (no unit)")
    print(f"{name} reduction 1-phi: {100 * (1 - phi):.2f} percent")
    print(f"{name} kF: {kF / BOHR:.5f} 1/angstrom")
    print(f"{name} Fermi energy: {EF:.4f} eV")
    print(f"{name} exchange per electron, isotropic: {ex_iso:.5f} eV")
    print(f"{name} exchange per electron, ellipsoidal: {ex:.5f} eV")
    print(f"{name} exchange energy lost to anisotropy: {ex - ex_iso:.5f} eV")
    print(f"{name} mean Fermi-surface shift: {slope * HARTREE:.5f} eV")
    print(f"{name} shift at pole (heavy axis): "
          f"{pole * kF / eps * HARTREE:.5f} eV")
    print(f"{name} shift at equator: {equator * kF / eps * HARTREE:.5f} eV")
    print(f"{name} RPA correlation per electron, mass md: {corr:.5f} eV")
    print(f"{name} donor attraction, linear response: {donor:.5f} eV")
    print(f"{name} kT/EF: {kT / EF:.3f} (no unit)")
    print(f"{name} exchange at temperature / at 0 K: {warm:.3f} (no unit)")
    print(f"{name} intervalley exchange, static screening: "
          f"{inter_bare / eps:.5f} eV")
    print(f"{name} intervalley exchange, no screening: {inter_bare:.5f} eV")

    if name == "Ge":
        # rough offsets above L, masses and valley counts
        for label, gap, mass, count in [("Gamma", 0.14, 0.04, 1),
                                        ("Delta", 0.19, 0.32, 6)]:
            occupation = expit(eta - k**2 * EF / kT - gap / kT)
            share = (3 * h * np.sum(k**2 * occupation)
                     * count * mass**1.5 / (nu * md**1.5))
            print(f"Ge {label} offset {gap:.2f} eV, mass {mass:.2f}: "
                  f"population/L {100 * share:.2f} percent")

print("every check passed")
```

Output:

```
electron density: 5.0e+19 cm^-3
temperature for thermal estimates: 300 K
Si mt, ml, md: 0.190, 0.920, 0.3214 electron masses
Si valleys: 6; permittivity: 11.7 (no unit)
Si lattice constant: 5.43 angstrom
Si mass ratio mt/ml: 0.2065 (no unit)
Si anisotropy factor phi: 0.9486 (no unit)
Si phi from k-space rays: 0.9485 (no unit)
Si small-anisotropy estimate of phi: 0.9447 (no unit)
Si reduction 1-phi: 5.14 percent
Si kF: 0.06272 1/angstrom
Si Fermi energy: 0.0466 eV
Si exchange per electron, isotropic: -0.01843 eV
Si exchange per electron, ellipsoidal: -0.01748 eV
Si exchange energy lost to anisotropy: 0.00095 eV
Si mean Fermi-surface shift: -0.02331 eV
Si shift at pole (heavy axis): -0.01707 eV
Si shift at equator: -0.02598 eV
Si RPA correlation per electron, mass md: -0.01204 eV
Si donor attraction, linear response: -0.04807 eV
Si kT/EF: 0.554 (no unit)
Si exchange at temperature / at 0 K: 0.573 (no unit)
Si intervalley exchange, static screening: -0.00036 eV
Si intervalley exchange, no screening: -0.00421 eV
Ge mt, ml, md: 0.082, 1.590, 0.2203 electron masses
Ge valleys: 4; permittivity: 16.0 (no unit)
Ge lattice constant: 5.66 angstrom
Ge mass ratio mt/ml: 0.0516 (no unit)
Ge anisotropy factor phi: 0.8405 (no unit)
Ge phi from k-space rays: 0.8403 (no unit)
Ge small-anisotropy estimate of phi: 0.8047 (no unit)
Ge reduction 1-phi: 15.95 percent
Ge kF: 0.07180 1/angstrom
Ge Fermi energy: 0.0892 eV
Ge exchange per electron, isotropic: -0.01543 eV
Ge exchange per electron, ellipsoidal: -0.01297 eV
Ge exchange energy lost to anisotropy: 0.00246 eV
Ge mean Fermi-surface shift: -0.01729 eV
Ge shift at pole (heavy axis): -0.00891 eV
Ge shift at equator: -0.02045 eV
Ge RPA correlation per electron, mass md: -0.00509 eV
Ge donor attraction, linear response: -0.02814 eV
Ge kT/EF: 0.290 (no unit)
Ge exchange at temperature / at 0 K: 0.779 (no unit)
Ge intervalley exchange, static screening: -0.00009 eV
Ge intervalley exchange, no screening: -0.00138 eV
Ge Gamma offset 0.14 eV, mass 0.04: population/L 0.04 percent
Ge Delta offset 0.19 eV, mass 0.32: population/L 0.83 percent
every check passed
```
